\section*{Inverse-Cube Potential Tail of a Screened Charge in a Two-Dimensional Layer}

\section{A wrong estimate}

Take a donor of charge $+e$ in a GaAs-like quantum-well channel whose screening length is $1/q_s=6.80$ nm, and ask for the magnitude of the (negative) potential energy of an electron 100 nm away in the same plane. If the three-dimensional law $e^{-q_sr}/r$ is carried over to the layer, the answer is $4.6\times10^{-7}$ meV. The Thomas-Fermi equations of the layer, with the same $q_s$, give $5.0\times10^{-3}$ meV, larger by a factor of about $10^4$. The electrons do compensate the donor's charge in full, but full compensation does not imply exponential decay.

\section{The counter-example}

\subsection{Model and screening parameter}

The electrons form a sheet of zero thickness at $z=0$ in an unbounded dielectric of permittivity $\varepsilon=\kappa\varepsilon_0$, and the donor sits in the sheet at $r=0$. The response is static, linear and local. A potential $\phi$ lowers the electron energy by $e\phi$, so the density rises by $(dn/d\mu)e\phi$ and the induced sheet charge is
\begin{equation}
\sigma=-e^2\frac{dn}{d\mu}\,\phi=-2\varepsilon q_s\phi,\qquad q_s=\frac{e^2}{2\varepsilon}\frac{dn}{d\mu}.
\end{equation}
One parabolic subband with two spins has the constant density of states $D=m/(\pi\hbar^2)$, hence $n=D\,kT\ln(1+e^{\mu/kT})$. With $E_F=n/D$ this reads $e^{\mu/kT}=e^{E_F/kT}-1$, and
\begin{equation}
\frac{dn}{d\mu}=D\,\frac{e^{\mu/kT}}{1+e^{\mu/kT}}=D\left(1-e^{-E_F/kT}\right).
\end{equation}
Therefore $q_s=q_{TF}(1-e^{-E_F/kT})$, where $q_{TF}=e^2D/(2\varepsilon)=2\pi CD$ and $C=e^2/(4\pi\varepsilon)$.

The example uses rough values: $m=0.067\,m_0$, $\kappa=12.9$, $n=10^{12}$ cm$^{-2}$ and $T=300$ K. They give $C=111.6$ meV nm, $E_F=35.73$ meV, $kT=25.85$ meV and $q_{TF}=0.1963$ nm$^{-1}$, so that
\begin{equation}
q_s=0.1963\left(1-e^{-35.73/25.85}\right)=0.1470\ \mathrm{nm}^{-1}.
\end{equation}

\subsection{Potential in the plane}

Expand the potential in plane waves along the layer. Off the sheet Laplace's equation requires $\partial_z^2\phi=q^2\phi$, and the solution that vanishes far away is $\phi(q)e^{-q|z|}$. Its slope jumps by $-2q\phi(q)$ at $z=0$. Gauss's law equates $-\varepsilon$ times this jump to the total sheet charge, donor plus induced:
\begin{equation}
2\varepsilon q\,\phi(q)=e-2\varepsilon q_s\phi(q)
\quad\Rightarrow\quad
\phi(q)=\frac{e}{2\varepsilon(q+q_s)}.
\end{equation}
The inverse transform is $\phi(r)=(2\pi)^{-1}\int_0^\infty q J_0(qr)\phi(q)\,dq$. The magnitude of the electron's potential energy is thus $U=e\phi=Cg$, with
\begin{equation}
g(r)=\lim_{\eta\to0^+}\int_0^\infty \frac{q}{q+q_s}J_0(qr)e^{-q\eta}\,dq .
\end{equation}
The factor $e^{-q\eta}$ means that the potential is evaluated at a height $\eta$, which then goes to zero.

Without electrons, $q_s=0$ and the result must be Coulomb's law at height $t$. This gives the integral
\begin{equation}
\int_0^\infty J_0(qr)e^{-qt}\,dq=\frac{1}{\sqrt{r^2+t^2}} .
\label{eq:coulomb}
\end{equation}
Now write $q/(q+q_s)=1-q_s/(q+q_s)$ and $1/(q+q_s)=\int_0^\infty e^{-(q+q_s)t}dt$. For $\eta>0$ the double integral converges absolutely, so the order of integration may be exchanged. Using (\ref{eq:coulomb}) and then letting $\eta\to0$,
\begin{equation}
g(r)=\frac1r-q_s\int_0^\infty\frac{e^{-q_st}}{\sqrt{r^2+t^2}}\,dt .
\label{eq:near}
\end{equation}
Integration by parts, with $q_se^{-q_st}=-\frac{d}{dt}e^{-q_st}$, turns the second term into
\begin{equation}
q_s\int_0^\infty\frac{e^{-q_st}}{\sqrt{r^2+t^2}}\,dt
=\frac1r-\int_0^\infty\frac{t\,e^{-q_st}}{(r^2+t^2)^{3/2}}\,dt .
\end{equation}
The two terms $1/r$ cancel, leaving
\begin{equation}
g(r)=\int_0^\infty\frac{t\,e^{-q_st}}{(r^2+t^2)^{3/2}}\,dt .
\label{eq:g}
\end{equation}
The integrand is positive, so the potential never changes sign. For $r\gg1/q_s$ the exponential confines $t$ to values much smaller than $r$. The denominator is then nearly $r^3$, and $\int_0^\infty te^{-q_st}dt=1/q_s^2$ gives $U\simeq C/(q_s^2r^3)$.

\subsection{Numbers}

The coefficient is $C/q_s^2=5165$ meV nm$^3$. At 100 nm the cube law gives $5165/10^6=5.17\times10^{-3}$ meV, against $4.97\times10^{-3}$ meV from the full integral. Energies below are in meV, and the last column is the local exponent $-d\ln U/d\ln r$.

\begin{center}
\begin{tabular}{rcccc}
$r$ (nm) & $U$ & $C/(q_s^2r^3)$ & $Ce^{-q_sr}/r$ & exponent\\
10 & 1.88 & 5.17 & 2.57 & 2.06\\
20 & 0.399 & 0.646 & 0.295 & 2.41\\
50 & 0.0363 & 0.0413 & 0.00143 & 2.79\\
100 & $4.97\times10^{-3}$ & $5.17\times10^{-3}$ & $4.6\times10^{-7}$ & 2.93\\
200 & $6.39\times10^{-4}$ & $6.46\times10^{-4}$ & $9.5\times10^{-14}$ & 2.98
\end{tabular}
\end{center}

The exponential form errs in both directions: it is too large at 10 nm and too small from 20 nm on, and the curves cross at 15.7 nm. The near side follows from (\ref{eq:near}). Keeping $t<1/q_s$, where $e^{-q_st}\ge e^{-1}$, shows that the integral there is at least $e^{-1}\,\mathrm{arsinh}(1/q_sr)$, which grows without limit as $r\to0$. Hence $g$ falls below $1/r-q_s$ close to the donor, whereas $e^{-q_sr}/r$ stays above it.

\section{The general statement and its proof}

For every $q_s>0$ and $r>0$, the linear Thomas-Fermi sheet in a uniform dielectric obeys
\begin{equation}
\frac{1}{q_s^2r^3}\left(1-\frac{9}{q_s^2r^2}\right)\le g(r)\le\frac{1}{q_s^2r^3}.
\label{eq:bounds}
\end{equation}

\emph{Proof.} Put $u=t^2/r^2$ in (\ref{eq:g}), so that $(r^2+t^2)^{-3/2}=r^{-3}(1+u)^{-3/2}$. The function $(1+u)^{-3/2}$ is at most 1 for $u\ge0$. It is also convex, so it lies on or above its tangent at $u=0$:
\begin{equation}
1-\tfrac32u\le(1+u)^{-3/2}\le1 .
\end{equation}
Multiply by $te^{-q_st}/r^3$ and integrate. With $\int_0^\infty te^{-q_st}dt=1/q_s^2$ and $\int_0^\infty t^3e^{-q_st}dt=6/q_s^4$, the upper bound is immediate and the lower one is
\begin{equation}
\frac1{r^3}\left(\frac1{q_s^2}-\frac{3}{2r^2}\,\frac{6}{q_s^4}\right)
=\frac{1}{q_s^2r^3}\left(1-\frac{9}{q_s^2r^2}\right).\qquad\blacksquare
\end{equation}

Consequently $q_s^2r^3g\to1$, and no function $Ae^{-\lambda r}$ with $\lambda>0$ can bound $g$ from above at large $r$. The lower bound carries information when $q_sr>3$, which here means $r>20.4$ nm.

In three dimensions the induced charge density is $-\varepsilon k^2\phi$, and away from the donor $\nabla^2\phi=k^2\phi$. For a spherical potential this is $(r\phi)''=k^2(r\phi)$. The decaying solution, matched to Coulomb's law at $r\to0$, gives $e\phi=Ce^{-kr}/r$. In this uniform three-dimensional case the exponential comes from electrons that respond at every point of space.

\subsection{Where the screening charge sits}

The induced charge beyond a radius $R$, divided by $-e$, is
\begin{equation}
f(R)=\frac{2\varepsilon q_s}{e}\int_R^\infty\phi\,2\pi r\,dr=q_s\int_R^\infty g\,r\,dr
=q_s\int_0^\infty\frac{t\,e^{-q_st}}{\sqrt{R^2+t^2}}\,dt ,
\end{equation}
because $\int_R^\infty r(r^2+t^2)^{-3/2}dr=(R^2+t^2)^{-1/2}$. At $R=0$ this is $q_s\int_0^\infty e^{-q_st}dt=1$: compensation is complete. At large $R$, however, $f\simeq1/(q_sR)$. In the example 13.0\% of the screening charge lies beyond 50 nm and 6.7\% beyond 100 nm, although the screening length is below 7 nm.

\section{The role of the space outside the layer}

The sheet cannot respond to field lines that leave it and run through the dielectric. Metal gates that close this path test the explanation.

\subsection{One gate}

Place a grounded gate at $z=h$. Between sheet and gate the potential is $\phi(q)\sinh[q(h-z)]/\sinh(qh)$, with slope $-q\coth(qh)\,\phi(q)$ at the sheet. The other side is unchanged, so Gauss's law gives
\begin{equation}
\phi(q)=\frac{e}{2\varepsilon}K(q),\qquad K(q)=\frac{2}{q+q\coth(qh)+2q_s}.
\end{equation}
Since $q\coth(qh)=1/h+O(q^2)$, setting $A=2q_s+1/h$ gives $K=2/A-2q/A^2+O(q^2)$.

The far potential follows from the odd powers of $q$ in $K$. Differentiating (\ref{eq:coulomb}) $m+1$ times with respect to $t$ gives the transform of $q^m$. As $(r^2+t^2)^{-1/2}$ is even in $t$, its odd derivatives vanish at $t=0$, and even powers $q^m$ leave no power-law tail. For $m=1$ the second derivative at $t=0$ is $-1/r^3$, so a term $-\beta q$ in $K$ produces $+\beta/r^3$; the next odd power, $q^3$, produces $r^{-5}$. To leading order,
\begin{equation}
U\simeq\frac{2C}{(2q_s+1/h)^2r^3}.
\end{equation}
The cube law survives, because half of space is still open. For $h=30$ nm its coefficient, relative to the ungated one, is $2(0.1470)^2/(0.2940+0.0333)^2=0.403$. Numerical inversion of $K$ at $r=600$ nm agrees with the formula within 1\%. As $h\to\infty$ the ratio tends to $1/2$ and not to 1, since the formula presumes $r\gg h$. At fixed $r$ a receding gate does restore the ungated potential.

\subsection{Gates on both sides}

With gates at $z=\pm h$, consider
\begin{equation}
\phi=K_0(\kappa_1r)\sin[\kappa_1(h-|z|)] .
\end{equation}
It satisfies Laplace's equation away from the sheet, as the radial part contributes $+\kappa_1^2\phi$ and the vertical part $-\kappa_1^2\phi$, and it vanishes on the gates. Its slope jumps by $-2\kappa_1\cos(\kappa_1h)K_0$ at the sheet, so Gauss's law with $\sigma=-2\varepsilon q_s\phi$ requires
\begin{equation}
\kappa_1\cot(\kappa_1h)=-q_s .
\end{equation}
The left side is positive for $\kappa_1h<\pi/2$ and runs from 0 to $-\infty$ between $\pi/2$ and $\pi$, so the smallest root lies in that interval. The potential away from the donor is a sum of such modes, and the smallest root dominates far out, where $K_0(\kappa_1r)\propto e^{-\kappa_1r}/\sqrt r$. Exponential decay has returned, with a length $1/\kappa_1=11.5$ nm for $h=30$ nm. The gates set the scale of this length: without electrons it would be $2h/\pi=19.1$ nm, and however strong the screening it stays above $h/\pi=9.5$ nm. The numerically inverted potential falls between 120 and 150 nm by the ratio of the two $K_0$ values, within 1\%.

\section{Beyond the local response}

Thomas-Fermi theory replaces the response at wavevector $q$ by its value at $q=0$. For free electrons, first-order perturbation theory gives the response, relative to $D$, as
\begin{equation}
P(q)=\frac2\pi\int_0^\infty f_k\,k\,dk\int_0^{2\pi}\frac{d\theta}{q^2+2kq\cos\theta},
\end{equation}
where $f_k$ is the occupation. The angular integral is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$, and its principal value is zero for $2k>q$. At $T=0$ it follows that $P=1$ for $q<q_0=2k_F$ and $P=1-\sqrt{1-q_0^2/q^2}$ above.

The square-root edge produces a second tail. Just above it, with $x=q-q_0$, $P\simeq1-\sqrt{2x/q_0}$, and $q/(q+q_{TF}P)$ rises by $q_0q_{TF}\sqrt{2x/q_0}/(q_0+q_{TF})^2$. Insert $J_0(qr)\simeq\sqrt{2/(\pi q_0r)}\cos(qr-\pi/4)$ and use $\int_0^\infty\sqrt x\,e^{ixr}dx=\frac{\sqrt\pi}{2}r^{-3/2}e^{3\pi i/4}$. The phases add to $q_0r+\pi/2$, the numerical factors multiply to one, and
\begin{equation}
\Delta U\simeq-\frac{C\,q_{TF}\sin(2k_Fr)}{(2k_F+q_{TF})^2r^2}.
\end{equation}
This Friedel oscillation decays more slowly than $r^{-3}$. At $T=0$ this leading-order amplitude equals the cube tail at $r=(2k_F+q_{TF})^2/q_{TF}^3=64$ nm, and beyond roughly that distance the cube law describes the smooth background, not the whole potential.

At finite temperature, substitute $k=\frac q2\sin\theta$ with a new angle $\theta$:
\begin{equation}
P(q)=\int_0^{\pi/2}f\!\left(\tfrac{\hbar^2q^2}{8m}\sin^2\theta\right)\sin\theta\,d\theta .
\end{equation}
The Fermi function is now smooth, so $P$ has no edge and depends on $q^2$. The term linear in $q$, and with it the coefficient of the cube tail, is unchanged. At 300 K the potential computed with this response is 0.996 of the Thomas-Fermi value at 50 nm and 0.999 at 100 nm.

\section{A real channel}

The chosen mass, permittivity, density and gate distance are roughly those of a GaAs-based field-effect channel at room temperature. Such a device breaks the assumption of an unbounded dielectric, and of the effects listed here for a donor in the layer the gate is the largest: it multiplies the far tail by 0.40. That value is reached only for $r\gg h$; the ratio of gated to ungated potential is 0.66 at 50 nm, 0.45 at 100 nm and 0.41 at 200 nm. Each further effect was sized separately as a factor on the same ungated tail:
\begin{itemize}
\item Exchange lowers $d\mu/dn$ and so raises $q_s$. Its unscreened first-order value at 300 K multiplies $d\mu/dn$ by 0.76, so the tail of the electrostatic energy $e\phi\propto1/q_s^2$ gets $0.76^2=0.58$. An electron of the layer also feels the exchange potential of the induced density; its total potential energy is $e\phi/0.76$, and the factor on that tail is only 0.76. With the exchange interaction averaged over a 10 nm well the two factors become 0.72 and 0.85. Correlation is left out, so these are rough sizes.
\item A hard-wall well 10 nm wide, with the donor at its centre, gives 0.91.
\item Nonlinear response near the donor attracts an extra charge of about $0.06e$, which gives 0.94 to first order. This charge is localized, so it rescales the tail without changing its power.
\item The heavier mass of a nonparabolic band (gap 1.42 eV), taken at the chemical potential instead of averaged over the thermal distribution, gives about 0.9.
\item The second subband of the same hard-wall well gives 0.99. Walls of finite height bring this subband closer: with 0.23 eV barriers the factor is about 0.86, and the triangular well of a heterojunction can lower it further.
\end{itemize}
The gate thus lowers the coefficient by a factor of about 2.5 and exchange by 1.2 to 1.7, depending on the well width and on which potential is meant, while the exponential form is wrong by $10^4$ at 100 nm. The effects interact, so the factors should not be multiplied into a prediction. All these factors refer to a donor in the layer. In a modulation-doped channel the donors are set back by a distance $d$. Without a gate $\phi(q)$ then acquires the factor $e^{-qd}$, whose term linear in $q$ raises the tail by $1+q_sd$, about 2.5 for $d=10$ nm. For a donor between layer and gate the factor is $\sinh[q(h-d)]/\sinh(qh)$, which is even in $q$ and multiplies the gated tail by $1-d/h$. The power $r^{-3}$ is kept in both cases. Disorder, other donors, dielectric mismatch and the finite length of a real gate were not sized.

In absolute terms the tail is small: at 100 nm, $U/kT=1.9\times10^{-4}$. Nor does it make small-angle scattering diverge, since $e\phi(q\to0)=e^2/(2\varepsilon q_s)=(dn/d\mu)^{-1}$ is finite. The slow decay does show in the mean potential when the contributions of many donors are summed and the sum is cut off at a radius $R$. For randomly placed donors of sheet density $n_d$ in the ungated layer, the part left out is on average $2\pi n_dCf(R)/q_s$. With $n_d=10^{12}$ cm$^{-2}$ and $R=100$ nm this is 3.2 meV, nearly all of it a uniform shift, which exerts no force on the electrons. The root-mean-square variation of the omitted part, $(2\pi n_d\int_R^\infty U^2r\,dr)^{1/2}$, is only about 0.06 meV. These are rough sizes, because the linear sum over all donors averages $2\pi n_dC/q_s=48$ meV, which exceeds $kT$ and strains the linear response. The numerical output lists the main values used here.

\section*{Computed results}
\begin{verbatim}
mass 0.067 m0, kappa 12.9, T 300 K
sheet density 1.00e+12 cm^-2
well width 10 nm, gate distance 30 nm
band gap for mass estimate 1.42 eV
C = 111.63 meV nm
kT = 25.85 meV, E_F = 35.73 meV, mu = 28.26 meV
k_F = 0.2507 1/nm
q_TF at T=0 = 0.1963 1/nm
q_s at 300 K = 0.1470 1/nm, 1/q_s = 6.80 nm
tail coefficient C/q_s^2 = 5164.6 meV nm^3
r (nm), U, cube limit, exponential form (meV), local exponent
10  1.885e+00  5.165e+00  2.566e+00  2.064
20  3.992e-01  6.456e-01  2.950e-01  2.414
50  3.629e-02  4.132e-02  1.433e-03  2.788
100  4.970e-03  5.165e-03  4.602e-07  2.929
200  6.390e-04  6.456e-04  9.487e-14  2.980
U/exponential form at 100 nm = 1.080e+04
U/kT at 100 nm = 1.92e-04
crossing with exponential form = 15.73 nm
total screening charge / e = 1.000000
screening charge beyond 50 nm = 12.99 %, 1/(q_s R) = 13.60 %
screening charge beyond 100 nm = 6.71 %, 1/(q_s R) = 6.80 %
two gates: decay length = 11.50 nm
300 K Lindhard/Thomas-Fermi at 50 nm = 0.9958
300 K Lindhard/Thomas-Fermi at 100 nm = 0.9986
T=0 Friedel amplitude equals cube tail at 64.3 nm
separate factors on the far tail:
one gate = 0.403
finite well width = 0.915
unscreened exchange = 0.578
nonlinear response, first order = 0.936
nonparabolic mass = 0.903
second subband = 0.988
\end{verbatim}
